Static Permittivity from Dielectric Loss, with a SrTiO3 Gate-Film Example

In a four-oscillator model of SrTiO3 near room temperature, one lattice mode at 11 meV holds 0.018 % of the total oscillator strength and supplies 97 % of ε(0) − 1. The static permittivity of the model is 309; without its three lattice modes it would be 5. The explanation is a relation between the static response and absorption at all frequencies:

ε(0) − 1 = (2/π) ∫₀^∞ [ε''(ω)/ω] dω   (1)

The factor 1/ω favours low-frequency absorption. This appendix derives (1) from causality, states when it fails, and applies it to a gate film.

**1. Response function and conventions**

Gaussian units are used for the derivation. The relative permittivity ε is the same number in SI units, which are used for the device estimates. Fields are macroscopic, weak and of long wavelength, and they lie along one principal axis of a uniform medium whose properties do not change with time. The displacement D then depends on the field E through

D(t) = E(t) + ∫₀^∞ f(τ) E(t − τ) dτ   (2)

The kernel f is real. Causality is the lower limit of the integral: D at time t depends on fields at t and earlier. The macroscopic field is treated as the input. This is an assumption about the long-wavelength response; at finite wavevector, a longitudinal response to external charge needs separate treatment.

Two further conditions are contained in the requirement that f be an ordinary function with ∫₀^∞ |f| dτ finite. The medium has no dc conductivity, since a steady current would make the polarization after a field pulse persist. It also has no instantaneous response, which would be a delta function in f at τ = 0. Charges have inertia, so a full description meets the second condition.

For E(t) = Re[E₀ exp(−iωt)], equation (2) gives D(t) = Re[ε(ω)E₀ exp(−iωt)] with

ε(ω) = 1 + ∫₀^∞ f(τ) exp(iωτ) dτ

Writing ε = ε' + iε'' and separating real and imaginary parts,

ε(0) − 1 = ∫₀^∞ f(τ) dτ   (3)

ε''(ω) = ∫₀^∞ f(τ) sin(ωτ) dτ   (4)

The word "loss" here means ε''. It does not mean the loss tangent ε''/ε' or the energy-loss function Im(−1/ε). Its link to absorbed power follows from P = (D − E)/(4π). For real E₀,

P(t) = (E₀/4π)[(ε' − 1) cos ωt + ε'' sin ωt]

∂P/∂t = (ωE₀/4π)[−(ε' − 1) sin ωt + ε'' cos ωt]

The field does work on the medium at the rate E ∂P/∂t per volume. Over one cycle sin ωt cos ωt averages to zero and cos² ωt to 1/2, so

mean absorbed power density = ω ε''(ω) E₀²/(8π)

A passive medium therefore has ε'' ≥ 0 for ω > 0, and no part of its absorption can lower the integral in (1).

**2. Derivation**

Take first a finite frequency range, 0 < δ < W, and insert (4):

∫_δ^W [ε''(ω)/ω] dω = ∫₀^∞ f(τ) {∫_δ^W [sin(ωτ)/ω] dω} dτ

The order of integration may be exchanged because |f(τ) sin(ωτ)/ω| ≤ |f(τ)|/δ, which is integrable over the whole region. With u = ωτ, the inner integral becomes Si(Wτ) − Si(δτ), where

Si(x) = ∫₀^x (sin u/u) du

Hence

∫_δ^W [ε''(ω)/ω] dω = ∫₀^∞ f(τ)[Si(Wτ) − Si(δτ)] dτ   (5)

The limits require two properties of Si. First, integration by parts gives, for 0 < a < b,

∫_a^b (sin u/u) du = cos a/a − cos b/b − ∫_a^b (cos u/u²) du

The magnitude of the right side is at most 1/a + 1/b + (1/a − 1/b) = 2/a. Therefore Si(x) tends to a finite limit at large x, and being continuous it is bounded by some number B for all x ≥ 0.

Second, the limit is found from

J(s) = ∫₀^∞ exp(−su)(sin u/u) du,  s > 0

Its derivative is

dJ/ds = −∫₀^∞ exp(−su) sin u du = −1/(1 + s²)

Since |sin u/u| ≤ 1, |J(s)| ≤ 1/s, and J vanishes at large s. Integration then gives J(s) = π/2 − arctan s. Integration by parts, followed by v = su, also gives

J(s) = s ∫₀^∞ exp(−su) Si(u) du = ∫₀^∞ exp(−v) Si(v/s) dv

As s → 0 the last expression tends to Si(∞), because Si is bounded and ∫₀^∞ exp(−v) dv = 1. Thus Si(∞) = π/2.

Now let δ → 0 and W → ∞ in (5). For each τ > 0 the bracket tends to π/2 − 0. The integrand never exceeds 2B|f(τ)| in magnitude, so dominated convergence allows the limit inside the integral:

∫₀^∞ [ε''(ω)/ω] dω = (π/2) ∫₀^∞ f(τ) dτ = (π/2)[ε(0) − 1]

The last equality is (3). Multiplication by 2/π gives (1).

**3. What causality contributes**

Suppose that f also had a part at τ < 0, so that D responded to later fields. The integrals in (3) and (4) would then run over all τ. Since Si is odd, Si(Wτ) would tend to −π/2 for negative τ, and the loss integral would give

(2/π) ∫₀^∞ [ε''/ω] dω = ∫₀^∞ f dτ − ∫_{−∞}^0 f dτ

while ε(0) − 1 would be the sum of the two areas. In dimensionless time, take f = τ exp(−τ)(1 + 0.6 sin 2τ) for τ > 0, with area 1.096, and f = 0.4|τ| exp(−1.5|τ|) for τ < 0, with area 0.4/1.5² = 0.178. The static value is 1.274, but the loss integral is 0.918. Causality removes the second area and makes the two quantities equal.

**4. Conducting media**

With a dc conductivity σ, a brief field pulse leaves a lasting displacement of charge, and f(τ) tends to 4πσ at long delay. Write f = 4πσ + g, with g integrable. The constant part, evaluated with a factor exp(−ητ) and η → 0, contributes

4πσ ∫₀^∞ exp(iωτ − ητ) dτ → 4πiσ/ω

This is purely imaginary for real ω > 0. The derivation of Section 2 applies to g and gives

lim_{ω→0} ε'(ω) − 1 = (2/π) ∫₀^∞ {[ε''(ω) − 4πσ/ω]/ω} dω   (6)

Without the subtraction the integrand behaves as 4πσ/ω² at low frequency and the integral diverges.

The Drude model gives an explicit case. An electron of charge −e and mass m, with velocity damping rate γ, receives velocity −e/m from a field pulse of unit area. Its later displacement is −(e/m)[1 − exp(−γτ)]/γ. Multiplying by −4πne for n electrons per volume gives, with ω_p² = 4πne²/m,

f(τ) = (ω_p²/γ)[1 − exp(−γτ)],  g(τ) = −(ω_p²/γ) exp(−γτ)

The area of g is −ω_p²/γ². From g, the subtracted loss is −(ω_p²/γ) ω/(ω² + γ²). Dividing by ω and using ∫₀^∞ dω/(ω² + γ²) = π/(2γ) gives the same result in (6). The value is negative, which is allowed because the subtracted loss need not be positive.

**5. Microscopic origin**

Consider n independent one-electron systems per volume, each in its ground state |0⟩, with local-field effects neglected. A field pulse Aδ(t) adds the potential energy exAδ(t). To first order in A, the state just after the pulse is |0⟩ − (ieA/ħ)x|0⟩. Let x_k0 = ⟨k|x|0⟩ and let ħω_k0 be the excitation energy. The change in mean position is

δ⟨x⟩ = −(ieA/ħ) Σ_k |x_k0|² [exp(−iω_k0 t) − exp(iω_k0 t)]
= −(2eA/ħ) Σ_k |x_k0|² sin(ω_k0 t)

The second exponential is the complex conjugate contribution, and k = 0 drops out because its frequency is zero. Since P = −ne δ⟨x⟩ and f = 4πP/A,

f(τ) = (8πne²/ħ) Σ_k |x_k0|² sin(ω_k0 τ)

This undamped kernel is not integrable. Multiply it by exp(−ητ), apply (3), and then let η → 0. Each sine integrates to ω_k0/(ω_k0² + η²) → 1/ω_k0, so

ε(0) − 1 = (8πne²/ħ) Σ_k |x_k0|²/ω_k0

Second-order perturbation theory gives the same answer. The energy shift in a static field is −e²E² Σ|x_k0|²/(ħω_k0) = −αE²/2, and ε(0) − 1 = 4πnα. A static polarizability is thus a sum over the transitions that absorb light, each weighted by the inverse of its frequency.

In a crystal, a first-principles calculation must supply the macroscopic ε'', including local fields and lattice motion. If the nuclei are held fixed, the integral returns the electronic permittivity and misses the lattice contribution.

**6. Oscillator form and the two weightings**

For polar lattice modes and an effective electronic transition, use

ε(ω) = 1 + Σ_j Ω_j²/(ω_j² − ω² − iγ_jω)   (7)

Here ω_j is the resonance, Ω_j the strength expressed as a frequency, and γ_j > 0 the damping. Each term comes from a damped equation of motion, so its kernel is causal and decays. For one term, with the index dropped,

ε'' = Ω²γω/[(ω₀² − ω²)² + γ²ω²]

Multiply by ω, then divide numerator and denominator by ω²:

ωε'' = F(y),  F(y) = Ω²γ/(y² + γ²),  y = ω − ω₀²/ω

Under ω → ω₀²/ω, y changes sign, F does not, and dω becomes (ω₀²/ω²)dω once the limits are restored to increasing order. Therefore

∫₀^∞ F dω = ∫₀^∞ F (ω₀²/ω²) dω   (8)

The average of the two equal sides is (1/2)∫F(1 + ω₀²/ω²)dω. The factor in parentheses is dy/dω, and y runs from −∞ to ∞. Hence

∫₀^∞ ωε'' dω = (1/2) ∫_{−∞}^∞ F(y) dy = πΩ²/2   (9)

Since ε''/ω = F/ω², equation (8) also gives

(2/π) ∫₀^∞ (ε''/ω) dω = Ω²/ω₀²   (10)

Strength is measured by Ω², whereas the static contribution is Ω²/ω₀². Both are independent of damping at fixed Ω and ω₀. The peak of ωε'', which sets the absorbed power, has height Ω²/γ and full width γ at half maximum. Lower damping therefore makes it taller and narrower without changing either area.

**7. SrTiO3 example**

The parameters below are rough typical values for SrTiO3 near 300 K, not the output of a first-principles calculation. Energies ħω are in meV.

Soft mode: resonance 11, strength 190, damping 2
Second lattice mode: resonance 22, strength 42, damping 1
Third lattice mode: resonance 68, strength 94, damping 3
Electronic oscillator: resonance 7000, strength 14000, damping 1000

Equation (10) gives the static contributions (190/11)² = 298.3, (42/22)² = 3.6, (94/68)² = 1.9 and (14000/7000)² = 4.0. Thus

ε(0) = 1 + 298.3 + 3.6 + 1.9 + 4.0 = 308.9

with the sum taken before rounding. The soft mode supplies 298.3/307.9 = 96.9 % of ε(0) − 1. Its share of the strength in (9) is 190²/(190² + 42² + 94² + 14000²) = 0.0184 %. This is a share of the model's total: the single electronic oscillator holds only about 8.5 electrons per cell, and the share would be 0.009 % against 18 electrons per cell and 0.002 % against all 84. The ratio of squared resonances, (7000/11)² ≈ 400,000, more than compensates for the small strength.

Numerical integration of the loss also gives 308.9. The convenient variable is ln ω, because (ε''/ω)dω = ε'' d(ln ω). The trapezoidal rule was used with 400,001 equally spaced values of ln ω, covering 10⁻⁶ to 10⁹ meV. Far fewer points would do: for this model, a spacing in ln ω of half the smallest relative linewidth γ_j/ω_j already gives the integral to within 0.01 %.

The integral divides as follows:

below 5 meV: 18.3
5 to 15 meV: 269.3
15 to 100 meV: 16.2
0.1 to 3.2 eV: 0.2
above 3.2 eV: 3.8

Data that began at 5 meV would miss 18.3/307.9, or 6 %, although the soft-mode peak lies at 11 meV. This fraction is nearly proportional to the rough soft-mode damping: 3 % for 1 meV and 12 % for 4 meV. The model also has no low-frequency relaxation loss; a flat loss tangent of 0.01 from 1 kHz to 1 GHz would add about 27 to the integral. The low-frequency wing must be measured or modelled.

The peak loss is 1644. Doubling every damping, with resonances and strengths fixed, lowers it to 828 and leaves ε(0) at 308.9. The resonance energy matters much more: from (10), a small fractional error in ω₀ changes that mode's contribution by twice the fraction, with opposite sign. If a harmonic calculation gives an imaginary soft-mode frequency, the assumed structure is unstable within that approximation, the calculated kernel grows with time, and (1) cannot be applied to it. Anharmonic thermal motion may still stabilize the real structure; its finite-temperature response must then be used.

An integral stopped in the transparent region between lattice and electronic absorption gives approximately ε(0) minus the permittivity in that region. Up to 1 eV the integral is 303.955, while ε(0) − ε'(1 eV) = 308.903 − 5.035 = 303.868. The small difference arises because the two absorption regions overlap slightly and ε' still varies with frequency at 1 eV. The electronic oscillator also has an artificial absorption tail below the band gap, taken as roughly 3.2 eV. That tail supplies 0.19, or 5 % of the electronic contribution and 0.06 % of ε(0).

**8. From bulk permittivity to a gate film**

For a 10 nm film with the bulk value, the capacitance per area is

C = ε₀ε(0)/t ≈ 27 µF/cm²

where ε₀ is the vacuum permittivity and t here is the film thickness. The equivalent oxide thickness, for an oxide of permittivity 3.9, is 10 nm × 3.9/308.9 ≈ 0.13 nm. This is the result of a uniform bulk model, not an expected device value. A thin SrTiO3 film can have a permittivity well below the bulk one.

An interfacial layer produces the largest change in capacitance among the effects estimated here. For 1 nm of SiO2-like material in series,

C = ε₀/(10 nm/308.9 + 1 nm/3.9) ≈ 3.1 µF/cm²

The capacitance falls by a factor of nine, and the equivalent oxide thickness rises to about 1.1 nm. The loss relation still holds within each layer; the error would be to treat the stack as uniform SrTiO3.

Field saturation is estimated from

E = D/[ε₀ε(0)] + βD³,  β = 8 × 10⁹ V m⁵/C³

where β is a rough value. With 1 V across the bare film, E = 1 MV/cm. Solving the cubic numerically gives D ≈ 17 µC/cm². The permittivity for a small added signal is

ε_small = 1/{ε₀[1/(ε₀ε(0)) + 3βD²]} ≈ 110

This is about 65 % below the zero-field value. Equation (1) would apply to small signals about a steady bias if the loss were measured at that bias; zero-bias loss gives the zero-bias permittivity.

With the interlayer present, 1 V across the stack and neither layer conducting, the film field is about 0.11 MV/cm, and the stack capacitance is 0.7 % below its zero-bias value. The interlayer field is 8.9 MV/cm, close to a rough breakdown field of 10 MV/cm. An oxide of 1 nm at this field is not a good insulator: a simple barrier estimate (3.1 eV, mass 0.4 to 0.6 of the free-electron mass, metallic electrodes) gives a tunnelling current of order 10³ to 10⁴ A/cm². When the layers conduct, a steady bias divides according to their conductances, and these fields need not apply. The bare film at 1 MV/cm stands at half of a rough 2 MV/cm limit for SrTiO3.

Temperature acts through the soft mode. Assume that ω₀² is proportional to T − 40 K, with strengths and dampings fixed. Heating from 300 K to 358 K (85 °C) raises the soft-mode energy from 11 to 12.2 meV and lowers ε(0) from 309 to 254, an 18 % reduction.

Leakage affects how the integral is evaluated. Take a rough gate-leakage limit of 1 A/cm² at 1 MV/cm, by tunnelling or any other route, and treat it as ohmic. Then σ = 10⁻⁶ S/cm. In SI units the loss from conduction is σ/(ε₀ω), and an unsubtracted integral starting at frequency f_min acquires

(2/π) ∫_{2πf_min}^∞ [σ/(ε₀ω²)] dω = σ/(π²ε₀f_min)

This is about 1.1 for a start at 1 MHz and about 1100 for a start at 1 kHz. It equals the whole of ε(0) − 1 for a start at 3.7 kHz. For a uniform film the conduction term must therefore be subtracted, as in (6), before low-frequency data are used. In a stack the subtraction is not enough: with this σ in the film and an insulating 1 nm interlayer, charge collects at the interface, a loss peak appears near 5 kHz, and the capacitance rises from 3.07 µF/cm² above it to 3.45 µF/cm² below it. If the leakage is not ohmic, its small-signal conductance at the measuring bias must be found separately.
